# Sign of the remaining polarization in constrained RPA with entangled bands: a program that tests the result

```python
"""Sign of the remaining polarization P_r = P - P_t in constrained RPA.

Result under test: P_r <= 0 for the weighting definition and for consistent
disentanglement; the projector definition gives a positive direction when the
target projector T connects states of different occupation (for omega = 0,
provided that thermal terms f(1-f)/kT contribute little compared with these
transitions); subtracting a disentangled P_t from the original P (called 'mixed') has no definite sign.
H: real one-particle Hamiltonian (eV); T: projector on the target space;
P: density response matrix on sites (1/eV), spin factor 2, at frequency i*omega;
v: bare interaction (eV); W_r = (v^-1 - P_r)^-1.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq
from scipy.special import expit

KT = 0.02          # eV
CELL = 4.0         # angstrom
SOFT = 1.0         # angstrom, softening length of the interaction
E_S, HOP_D, HOP_S, HYB = 1.0, 0.1, -1.0, 0.6   # eV, target level is zero
NAMES = ("weighting", "disentangled", "projector", "mixed")


def ring(cells, e_s=E_S, hyb=HYB):
    """Target orbitals come first, broad-band orbitals half a cell away."""
    h = np.zeros((2 * cells, 2 * cells))
    for j in range(cells):
        nxt, prev = (j + 1) % cells, (j - 1) % cells
        h[cells + j, cells + j] = e_s
        for a, b, t in ((j, nxt, HOP_D), (cells + j, cells + nxt, HOP_S),
                        (j, cells + j, hyb), (j, cells + prev, hyb)):
            h[a, b] += t
            h[b, a] += t
    return h, np.diag(np.repeat([1.0, 0.0], cells))


def chemical_potential(e, pairs):
    return brentq(lambda mu: expit((mu - e) / KT).sum() - pairs,
                  e.min() - 5, e.max() + 5, xtol=1e-14)


def pair_weights(e, mu, omega):
    f = expit((mu - e) / KT)
    gap = e[None, :] - e[:, None]
    df = f[:, None] - f[None, :]
    if omega > 0:
        return df * gap / (gap**2 + omega**2)
    close = np.abs(gap) < 1e-7
    limit = np.broadcast_to((f * (1 - f) / KT)[:, None], gap.shape)
    return np.where(close, limit, df / np.where(close, 1.0, gap))


def polarization(orbitals, w):
    a = orbitals[:, None, :] * orbitals[None, :, :]
    return -2 * np.sum((a @ w) * a, axis=-1)


def disentangle(h, t):
    val, vec = np.linalg.eigh(t)
    energies, states, label = [], [], []
    for flag in (1, 0):
        basis = vec[:, (val > 0.5) == bool(flag)]
        e, c = np.linalg.eigh(basis.T @ h @ basis)
        energies.append(e)
        states.append(basis @ c)
        label.append(np.full(len(e), float(flag)))
    return np.concatenate(energies), np.hstack(states), np.concatenate(label)


def all_schemes(h, t, pairs, omega):
    e, c = np.linalg.eigh(h)
    w = pair_weights(e, chemical_potential(e, pairs), omega)
    p = np.diag(c.T @ t @ c)
    full = polarization(c, w)
    e2, c2, label = disentangle(h, t)
    w2 = pair_weights(e2, chemical_potential(e2, pairs), omega)
    full2 = polarization(c2, w2)
    target2 = polarization(c2, w2 * np.outer(label, label))
    target = {"weighting": polarization(c, w * np.outer(p, p)),
              "disentangled": target2,
              "projector": polarization(t @ c, w), "mixed": target2}
    rest = {s: (full2 if s == "disentangled" else full) - target[s]
            for s in NAMES}
    return full, full2, target, rest


def top(matrix):
    return np.linalg.eigvalsh((matrix + matrix.T) / 2)[-1]


def clean(x, digits=4):
    return f"{round(float(x), digits) + 0.0:.{digits}f}"


def grand_potential_curvature(h, x, mu, step=1e-3):
    """Second derivative of the grand potential for H + lambda*x, fixed mu."""
    omega_gp = [-2 * KT * np.logaddexp(
        0, (mu - np.linalg.eigvalsh(h + k * step * x)) / KT).sum()
        for k in (-2, -1, 0, 1, 2)]
    return np.dot([-1, 16, -30, 16, -1], omega_gp) / (12 * step**2)


# ---------------------------------------------------------------- ring model
N = 12
H, T = ring(N)
energy, states = np.linalg.eigh(H)
mu = chemical_potential(energy, N)
target_share = np.diag(states.T @ T @ states)
P, P_dis, P_t, P_r = all_schemes(H, T, N, 0.0)
ones = np.ones(2 * N)
print(f"cells {N}, kT {KT} eV, cell length {CELL} A, softening {SOFT} A")
print(f"broad level {E_S}, hoppings {HOP_D} and {HOP_S}, hybridization {HYB} eV")
print(f"gap of H: {energy[N] - energy[N-1]:.4f} eV")
e_dis = np.sort(disentangle(H, T)[0])
print(f"gap of disentangled H: {e_dis[N] - e_dis[N-1]:.4f} eV")
print(f"target share p_n: min {target_share.min():.4f}, "
      f"max {target_share.max():.4f}")

# responses against derivatives of the grand potential
rng = np.random.default_rng(7)
phi = rng.uniform(-1, 1, 2 * N)
compressed = T @ np.diag(phi) @ T
h_dis = T @ H @ T + (np.eye(2 * N) - T) @ H @ (np.eye(2 * N) - T)
mu_dis = chemical_potential(np.linalg.eigvalsh(h_dis), N)
checks = [
    (phi @ P @ phi, grand_potential_curvature(H, np.diag(phi), mu)),
    (phi @ P_t["projector"] @ phi, grand_potential_curvature(H, compressed, mu)),
    (phi @ P_t["disentangled"] @ phi,
     grand_potential_curvature(h_dis, compressed, mu_dis)),
    (ones @ P_r["projector"] @ ones, -grand_potential_curvature(H, T, mu))]
for formula, derivative in checks:
    assert abs(formula - derivative) < 1e-5 * abs(derivative)
assert abs(ones @ P @ ones) < 1e-8
print(f"uniform potential, projector P_r per cell: {checks[3][0]/N:.5f} 1/eV")
print(f"same from target-level shift:              {checks[3][1]/N:.5f} 1/eV")

# signs at several frequencies
print("largest eigenvalue of P_r (1/eV): " + ", ".join(NAMES))
for omega in (0.0, 2.0, 10.0):
    rest = all_schemes(H, T, N, omega)[3]
    tops = [top(rest[s]) for s in NAMES]
    assert tops[0] < 1e-10 and tops[1] < 1e-10 and tops[2] > 1e-6
    print(f"  omega {omega:4.1f} eV: " + ", ".join(clean(x, 5) for x in tops))
assert top(P_r["mixed"]) > 1e-3
assert top(P - P_r["weighting"]) < 1e-10

# block structure for site orbitals
assert np.allclose(P_r["projector"][:N, :N], 0, atol=1e-11)
rank_b = np.linalg.matrix_rank(P[:N, N:], tol=1e-5)
positive = int(np.sum(np.linalg.eigvalsh(P_r["projector"]) > 1e-11))
assert rank_b <= positive <= N and rank_b > 0
print(f"projector P_r: positive eigenvalues {positive}, rank of B {rank_b}")

# screened interactions
angle = 2 * np.pi * np.concatenate([np.arange(N), np.arange(N) + 0.5]) / N
distance = N * CELL / np.pi * np.abs(np.sin((angle[:, None] - angle) / 2))
coulomb = const.e / (4 * np.pi * const.epsilon_0) * 1e10   # eV angstrom
v = coulomb / np.sqrt(distance**2 + SOFT**2)
L = np.linalg.cholesky(v)


def dielectric(p, scale=1.0):
    return np.eye(2 * N) - scale * L.T @ p @ L


def screened(p, scale=1.0):
    return scale * L @ np.linalg.solve(dielectric(p, scale), L.T)


W = screened(P)
print(f"on-site target interaction: bare {v[0,0]:.4f} eV, "
      f"fully screened {W[0,0]:.4f} eV")
print(f"fully screened with disentangled H: {screened(P_dis)[0,0]:.4f} eV")
for s in NAMES:
    low = np.linalg.eigvalsh(dielectric(P_r[s]))[0]
    print(f"  {s}: U = {screened(P_r[s])[0,0]:.4f} eV, "
          f"lowest dielectric eigenvalue {low:.4f}")
for s in ("weighting", "disentangled"):
    W_r = screened(P_r[s])
    assert top(W_r - v) < 1e-8 and np.linalg.eigvalsh(W_r)[0] > 0
assert top(W - screened(P_r["weighting"])) < 1e-8
assert np.linalg.eigvalsh(dielectric(P_r["projector"]))[0] < 0

critical = 1 / top(L.T @ P_r["projector"] @ L)
below = screened(P_r["projector"], 0.999 * critical)[0, 0]
above = screened(P_r["projector"], 1.001 * critical)[0, 0]
half = screened(P_r["projector"], critical / 2)
assert below > 0 > above and top(half - critical / 2 * v) > 1e-6
print(f"projector: critical interaction scale {critical:.5f}")
print(f"  U at 0.999 and 1.001 of it: {below:.3f} and {above:.3f} eV")
print(f"  at half of it, largest eigenvalue of W_r - v: "
      f"{top(half - critical / 2 * v):.4f} eV")

# long waves on a longer ring
cells = 120
h_long, t_long = ring(cells)
e, c = np.linalg.eigh(h_long)
w = pair_weights(e, chemical_potential(e, cells), 0.0)
position = np.concatenate([np.arange(cells), np.arange(cells) + 0.5])
head, head_t = [], []
for number in (0, 1, 2):
    wave = np.diag(np.exp(2j * np.pi * number * position / cells))
    for store, x in ((head, wave), (head_t, t_long @ wave @ t_long)):
        store.append(-2 * np.sum(w * np.abs(c.T @ x @ c)**2) / cells)
assert abs(head[2] / head[1] - 4) < 0.3 and abs(head_t[1] / head_t[0] - 1) < 0.02
print(f"long waves, {cells} cells, q = 0, 1, 2 times 2 pi/length, per cell:")
print("  full P (1/eV): " + ", ".join(clean(x, 6) for x in head))
print("  projector P_t (1/eV): " + ", ".join(clean(x, 6) for x in head_t))

# weak hybridization between separated bands
e_far, v_weak = 6.0, 0.05
far = all_schemes(*ring(N, e_far, v_weak), N, 0.0)[3]["projector"]
k = 2 * np.pi * np.arange(N) / N
band_gap = e_far + 2 * HOP_S * np.cos(k) - 2 * HOP_D * np.cos(k)
law = 4 * np.sum((2 * v_weak * np.cos(k / 2))**2 / band_gap**3)
violation = ones @ far @ ones
assert abs(violation / law - 1) < 1e-2
print(f"separated bands (level {e_far} eV, hybridization {v_weak} eV):")
print(f"  uniform P_r {violation:.4e}, weak-coupling law {law:.4e} 1/eV")

# isolated target: every definition gives the same target polarization
isolated = all_schemes(*ring(N, 1.05, 0.0), N, 0.0)[2]
spread = max(np.abs(isolated[s] - isolated["projector"]).max() for s in NAMES)
assert spread < 1e-7
print(f"isolated target: largest difference of P_t {spread:.1e} 1/eV")

# basis dependence inside a degenerate occupied level
c4 = np.linalg.qr(rng.normal(size=(4, 4)))[0]
e4 = np.array([-1.0, -1.0, 1.0, 2.0])
t4 = np.diag([1.0, 1.0, 0.0, 0.0])
turned = c4.copy()
turned[:, 0] = (c4[:, 0] + c4[:, 1]) / np.sqrt(2)
turned[:, 1] = (c4[:, 0] - c4[:, 1]) / np.sqrt(2)
w4 = pair_weights(e4, 0.0, 0.0)
weighted, projected = [], []
for basis in (c4, turned):
    p4 = np.diag(basis.T @ t4 @ basis)
    weighted.append(polarization(basis, w4 * np.outer(p4, p4)))
    projected.append(polarization(t4 @ basis, w4))
change_w = np.abs(weighted[1] - weighted[0]).max()
change_p = np.abs(projected[1] - projected[0]).max()
assert change_w > 1e-4 and change_p < 1e-12
print(f"degenerate rotation, change of P_t: weighting {change_w:.5f}, "
      f"projector {change_p:.1e} 1/eV")

# random Hamiltonians and random, non-site target spaces
samples, size, omega = 200, 6, 1.0
largest = []
for _ in range(samples):
    h = rng.normal(size=(size, size))
    h = (h + h.T) / 2
    q = np.linalg.qr(rng.normal(size=(size, 2)))[0]
    t = q @ q.T
    rest = all_schemes(h, t, 3, omega)[3]
    largest.append([top(rest[s]) for s in NAMES])
    e, c = np.linalg.eigh(h)
    w = pair_weights(e, chemical_potential(e, 3), omega)
    expected = 2 * np.sum(w * (c.T @ t @ c)**2)
    assert abs(np.sum(rest["projector"]) - expected) < 1e-10
largest = np.array(largest)
assert largest[:, :2].max() < 1e-10 and largest[:, 2].min() > 1e-8
counts = np.sum(largest > 1e-8, axis=0)
print(f"random cases {samples} ({size} sites, 2 target functions, 3 pairs, "
      f"omega {omega} eV)")
print("  cases with a positive eigenvalue: "
      + ", ".join(f"{s} {n}" for s, n in zip(NAMES, counts)))

print("done: every assertion held")
```

It prints:

```
cells 12, kT 0.02 eV, cell length 4.0 A, softening 1.0 A
broad level 1.0, hoppings 0.1 and -1.0, hybridization 0.6 eV
gap of H: 1.1416 eV
gap of disentangled H: 0.1000 eV
target share p_n: min 0.0000, max 1.0000
uniform potential, projector P_r per cell: 0.24508 1/eV
same from target-level shift:              0.24508 1/eV
largest eigenvalue of P_r (1/eV): weighting, disentangled, projector, mixed
  omega  0.0 eV: 0.00000, 0.00000, 0.15147, 6.21076
  omega  2.0 eV: 0.00000, 0.00000, 0.08374, 0.00000
  omega 10.0 eV: 0.00000, 0.00000, 0.00733, 0.00000
projector P_r: positive eigenvalues 11, rank of B 11
on-site target interaction: bare 14.3996 eV, fully screened 5.2279 eV
fully screened with disentangled H: 0.2228 eV
  weighting: U = 6.3688 eV, lowest dielectric eigenvalue 1.0000
  disentangled: U = 10.1723 eV, lowest dielectric eigenvalue 1.0000
  projector: U = 0.8324 eV, lowest dielectric eigenvalue -6.8791
  mixed: U = -0.2499 eV, lowest dielectric eigenvalue -80.6121
projector: critical interaction scale 0.12692
  U at 0.999 and 1.001 of it: 347.796 and -344.304 eV
  at half of it, largest eigenvalue of W_r - v: 3.6189 eV
long waves, 120 cells, q = 0, 1, 2 times 2 pi/length, per cell:
  full P (1/eV): 0.000000, -0.000678, -0.002711
  projector P_t (1/eV): -0.245149, -0.245634, -0.247086
separated bands (level 6.0 eV, hybridization 0.05 eV):
  uniform P_r 2.5703e-03, weak-coupling law 2.5780e-03 1/eV
isolated target: largest difference of P_t 4.4e-15 1/eV
degenerate rotation, change of P_t: weighting 0.00657, projector 2.8e-17 1/eV
random cases 200 (6 sites, 2 target functions, 3 pairs, omega 1.0 eV)
  cases with a positive eigenvalue: weighting 0, disentangled 0, projector 200, mixed 71
done: every assertion held
```
